**Lipari-Szabo spectral density and diffusion in a cone**

The program tests J(ω) = (2/5)[S²τ_M/(1+ω²τ_M²) + (1−S²)τ/(1+ω²τ²)], with 1/τ = 1/τ_M + 1/τ_e, and the cone order parameter S = cos θ0 (1 + cos θ0)/2. Here τ_M is the overall correlation time, τ_e the internal one defined by the area of the decaying part of the internal correlation function, θ0 the semi-angle of the cone and D_w the diffusion constant inside it. For seven cone angles it asserts that S² equals both a direct average over pairs of directions and the plateau found by diagonalising the diffusion operator, and that the formulas for τ_e reproduce the numerical areas. A random simulation of tumbling frames with independent internal jumps is asserted to agree with the factorised correlation function within its statistical error and a small time-step allowance. Numerical time integrals are asserted to reproduce the spectral densities, and the leading error of the single exponential at zero frequency is asserted for fast internal motion. For τ_M = 8 ns, θ0 = 25° and D_w = 1 ns⁻¹ the output gives S² = 0.746 and τ_e = 0.052 ns, with J within 0.13 percent of the full cone result at the three frequencies used. With D_w = 0.02 ns⁻¹ the deviation reaches 3 percent in size at 500 MHz.

## Check in Python

```python
"""
Result under test: the Lipari-Szabo spectral density
  J(w) = (2/5) [ S2 tM/(1+(w tM)^2) + (1-S2) t/(1+(w t)^2) ],  1/t = 1/tM + 1/te
and, for free diffusion of a unit vector in a cone of semi-angle theta0,
  S = x0 (1 + x0) / 2,  x0 = cos(theta0),  S2 = S^2.
tM: overall correlation time; te: internal correlation time, defined by
(1-S2) te = area under the decaying part of the internal correlation function;
Dw: diffusion constant of the vector in the cone. Times in ns, w in rad/ns.
The lab correlation function is C(t) = <P2(z.n(0)) P2(z.n(t))>, C(0) = 1/5,
and J(w) = 2 * integral from 0 to infinity of C(t) cos(w t).
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation


def p2(x):
    return 1.5 * x * x - 0.5


# ---------- derived formulas ----------
def order_parameter(x0):
    return x0 * (1 + x0) / 2


def area_by_m(x0):
    """Dw times the area of the decaying part, for m = 0, 1, 2 separately."""
    def integrand(x):
        F = (1 - x) * (x - x0) * (1 + x + x0) / 2
        return F * F / (1 - x * x)
    a0 = quad(integrand, x0, 1)[0] / (1 - x0)
    q1 = (2 + 2*x0 + 2*x0**2 - 3*x0**3 - 3*x0**4) / 15
    q2 = (8 - 7*x0 - 7*x0**2 + 3*x0**3 + 3*x0**4) / 15
    a1 = (1.5*q1 + 0.25*(1 - 2*x0**2)*(1 - x0**2)*(1 + 2*x0)) / 6
    a2 = (0.375*q2 - 0.125*x0*(1 - x0**2)**2) / 6
    return np.array([a0, a1, a2])


def area_closed(x0):
    """Dw (1-S2) te in closed form."""
    log_part = np.log((1 + x0) / 2) + (1 - x0) / 2
    first = x0**2 * (1 + x0)**2 * log_part / (2 * (x0 - 1))
    poly = 6 + 8*x0 - x0**2 - 12*x0**3 - 7*x0**4
    return first + (1 - x0) * poly / 24


def lorentz(w, t):
    return t / (1 + (w * t)**2)


def j_terms(w, tM, S2, te):
    t = 1 / (1 / tM + 1 / te)
    return 0.4 * S2 * lorentz(w, tM), 0.4 * (1 - S2) * lorentz(w, t)


# ---------- independent road: diagonalize diffusion in the cone ----------
def cone_modes(x0, nbasis=36, nquad=120):
    """Plateau, and for each m the amplitudes and rates (in units of Dw)."""
    s, ws = leg.leggauss(nquad)
    half = (1 - x0) / 2
    x, w = (1 + x0) / 2 + half * s, half * ws
    P = leg.legvander(s, nbasis - 1)
    dP = leg.legvander(s, nbasis - 2) @ leg.legder(np.eye(nbasis)) / half
    functions = [p2(x), np.sqrt(1.5) * x * np.sqrt(1 - x*x),
                 np.sqrt(0.375) * (1 - x*x)]
    plateau, modes = None, []
    for m, f in enumerate(functions):
        edge = (1 - x)**(m / 2)
        U = edge[:, None] * P
        dU = edge[:, None] * (dP - (m / 2) * P / (1 - x)[:, None])
        mass = U.T @ (w[:, None] * U)
        stiff = dU.T @ ((w * (1 - x*x))[:, None] * dU)
        stiff += U.T @ ((w * m*m / (1 - x*x))[:, None] * U)
        rates, vec = eigh(stiff, mass)
        amps = ((U.T @ (w * f)) @ vec)**2 / (1 - x0)
        if m == 0:
            assert abs(rates[0]) < 1e-7 and rates[1] > 0.1
            plateau, amps, rates = amps[0], amps[1:], rates[1:]
        modes.append((amps, rates))
    return plateau, modes


def merge(modes):
    amps = np.concatenate([(1 if m == 0 else 2) * modes[m][0] for m in range(3)])
    return amps, np.concatenate([modes[m][1] for m in range(3)])


def j_cone(w, tM, Dw, plateau, amps, rates):
    """Spectral density with every decay mode of the cone kept."""
    t = 1 / (1 / tM + Dw * rates)
    return 0.4 * (plateau * lorentz(w, tM) + np.sum(amps * lorentz(w, t)))


def j_numeric(corr, w):
    """2 * cosine integral of a correlation function, panel by panel."""
    edges = [0, 0.01, 0.1, 1, 10, 300]
    return 2 * sum(quad(corr, a, b, weight='cos', wvar=w, epsabs=1e-11,
                        epsrel=1e-10, limit=400)[0]
                   for a, b in zip(edges[:-1], edges[1:]))


# ---------- tests of S, plateau and areas for narrow and wide cones ----------
gx, gw = leg.leggauss(30)
phi = 2 * np.pi * np.arange(12) / 12
for deg in (10, 25, 45, 60, 90, 120, 140):
    x0 = np.cos(np.radians(deg))
    S = order_parameter(x0)
    mean_p2 = quad(p2, x0, 1)[0] / (1 - x0)
    assert abs(mean_p2 - S) < 1e-12
    xs = (1 + x0) / 2 + (1 - x0) / 2 * gx
    sn = np.sqrt(1 - xs**2)
    dots = (xs[:, None, None] * xs[None, :, None]
            + sn[:, None, None] * sn[None, :, None] * np.cos(phi))
    pair_average = (gw / 2) @ p2(dots).mean(axis=2) @ (gw / 2)
    assert abs(pair_average - S**2) < 1e-12
    plateau, modes = cone_modes(x0)
    assert abs(plateau - S**2) < 1e-9
    amps, rates = merge(modes)
    assert abs(plateau + amps.sum() - 1) < 1e-8
    numeric_areas = np.array([np.sum(a / r) for a, r in modes])
    assert np.allclose(numeric_areas, area_by_m(x0), rtol=1e-6, atol=1e-10)
    assert abs(np.sum(amps / rates) / area_closed(x0) - 1) < 1e-6
# a cone opened to the whole sphere must decay with rate 6 Dw
assert abs(area_closed(-1 + 1e-9) - 1 / 6) < 1e-6

# ---------- simulation: tumbling frame and independent internal jumps ----------
# The internal vector is redrawn in the cone at random times (rate k), so its
# correlation function is S2 + (1-S2) exp(-k t). Time is in units of tM.
rng = np.random.default_rng(7)
count, steps, dt, k = 300000, 16, 0.05, 1.0
t_sim, x_sim = steps * dt, np.cos(np.radians(60))


def draw_in_cone(n):
    x = rng.uniform(x_sim, 1, n)
    f = rng.uniform(0, 2 * np.pi, n)
    r = np.sqrt(1 - x * x)
    return np.column_stack([r * np.cos(f), r * np.sin(f), x])


frame = Rotation.from_quat(rng.normal(size=(count, 4)))
start = draw_in_cone(count)
lab_start = frame.apply(start)
for _ in range(steps):
    kick = rng.normal(scale=np.sqrt(dt / 3), size=(count, 3))
    frame = Rotation.from_rotvec(kick) * frame
kept = rng.uniform(size=count) < np.exp(-k * t_sim)
end = np.where(kept[:, None], start, draw_in_cone(count))
lab_end = frame.apply(end)
lab_product = p2(lab_start[:, 2]) * p2(lab_end[:, 2])
lab_dot = p2(np.sum(lab_start * lab_end, axis=1)) / 5
S2_sim = order_parameter(x_sim)**2
C_pred = 0.2 * np.exp(-t_sim) * (S2_sim + (1 - S2_sim) * np.exp(-k * t_sim))
sim_results = []
for sample in (lab_product, lab_dot):
    mean, err = sample.mean(), sample.std() / np.sqrt(count)
    # five standard errors plus the small error of the finite time step
    assert abs(mean - C_pred) < 5 * err + 0.002 * C_pred
    sim_results.append((mean, err))

# ---------- worked example and tests of the spectral density ----------
tM, theta_deg, D_fast, D_slow = 8.0, 25.0, 1.0, 0.02
x0 = np.cos(np.radians(theta_deg))
S = order_parameter(x0)
S2 = S * S
plateau, modes = cone_modes(x0)
amps, rates = merge(modes)
areas = area_by_m(x0)
freqs_MHz = (0.0, 100.0, 500.0)
rows, worst = {}, {}
for Dw in (D_fast, D_slow):
    te = area_closed(x0) / (Dw * (1 - S2))

    def corr_ls(t):
        return 0.2 * np.exp(-t / tM) * (S2 + (1 - S2) * np.exp(-t / te))

    def corr_cone(t):
        inner = plateau + np.sum(amps * np.exp(-Dw * rates * t))
        return 0.2 * np.exp(-t / tM) * inner

    rows[Dw] = []
    for nu in freqs_MHz:
        w = 2 * np.pi * nu * 1e-3
        slow_term, fast_term = j_terms(w, tM, S2, te)
        total = slow_term + fast_term
        full = j_cone(w, tM, Dw, plateau, amps, rates)
        assert abs(j_numeric(corr_ls, w) / total - 1) < 1e-6
        assert abs(j_numeric(corr_cone, w) / full - 1) < 1e-6
        rows[Dw].append((nu, slow_term, fast_term, total, full,
                         0.4 * lorentz(w, tM), 100 * (total / full - 1)))
    worst[Dw] = max(abs(r[-1]) for r in rows[Dw])
assert worst[D_fast] < 1.0 and worst[D_slow] > worst[D_fast]

# leading error at zero frequency for fast internal motion
D_test = 10.0
te_test = area_closed(x0) / (D_test * (1 - S2))
error = sum(j_terms(0, tM, S2, te_test)) - j_cone(0, tM, D_test, plateau,
                                                  amps, rates)
spread = np.sum(amps / (D_test * rates)**2) - (1 - S2) * te_test**2
assert spread > 0 and abs(error / (0.4 * spread / tM) - 1) < 0.02

# cone angle from a given S2, closed inverse against root search
S2_given = 0.8
x_inv = (-1 + np.sqrt(1 + 8 * np.sqrt(S2_given))) / 2
x_root = brentq(lambda c: quad(p2, c, 1)[0] / (1 - c) - np.sqrt(S2_given),
                0.0, 0.9999)
assert abs(x_inv - x_root) < 1e-9

# ---------- printed numbers ----------
print(f"simulation: cone 60 deg, t/tM = {t_sim:.2f}, k tM = {k:.1f}, "
      f"{count} runs")
print(f"  C(t) predicted by the product      {C_pred:.5f}")
for name, (mean, err) in zip(("lab-axis product", "P2 of dot product / 5"),
                             sim_results):
    print(f"  C(t) from {name:22s} {mean:.5f} +- {err:.5f}")
print("cone table: theta0/deg, S, S2, Dw*te")
for deg in (10, 25, 45, 60, 90, 120):
    c = np.cos(np.radians(deg))
    s = order_parameter(c)
    print(f"  {deg:4d} {s:9.4f} {s*s:8.4f} {area_closed(c)/(1-s*s):9.5f}")
print(f"S2 = {S2_given}: S = {np.sqrt(S2_given):.4f}, cos(theta0) = {x_inv:.4f}, "
      f"theta0 = {np.degrees(np.arccos(x_inv)):.2f} deg")
print(f"example: tM = {tM} ns, theta0 = {theta_deg} deg")
print(f"  cos(theta0) = {x0:.5f}, S = {S:.5f}, S2 = {S2:.5f}")
print(f"  Dw*A0, Dw*A1, Dw*A2 = {areas[0]:.6f}, {areas[1]:.6f}, {areas[2]:.6f}")
print(f"  Dw*(1-S2)*te = {area_closed(x0):.6f}")
for Dw in (D_fast, D_slow):
    te = area_closed(x0) / (Dw * (1 - S2))
    print(f"Dw = {Dw} /ns: te = {te:.5f} ns, "
          f"t = {1/(1/tM + 1/te):.5f} ns")
    print("  MHz, S2 term, internal term, J, full cone J, rigid J (all J in ns)")
    for nu, a, b, total, full, rigid, dev in rows[Dw]:
        print(f"  {nu:5.0f} {a:.6f} {b:.6f} {total:.6f} {full:.6f} {rigid:.6f}")
        print(f"        deviation of J from full cone J: {dev:.2g} percent")
print(f"leading error check, Dw = {D_test} /ns, zero frequency:")
print(f"  actual {error:.4e} ns, predicted {0.4*spread/tM:.4e} ns")
print("no test failed")
```

Running it gives:

```
simulation: cone 60 deg, t/tM = 0.80, k tM = 1.0, 300000 runs
  C(t) predicted by the product      0.04734
  C(t) from lab-axis product       0.04695 +- 0.00038
  C(t) from P2 of dot product / 5  0.04720 +- 0.00017
cone table: theta0/deg, S, S2, Dw*te
    10    0.9773   0.9552   0.00880
    25    0.8639   0.7462   0.05223
    45    0.6036   0.3643   0.14570
    60    0.3750   0.1406   0.21406
    90    0.0000   0.0000   0.25000
   120   -0.1250   0.0156   0.19204
S2 = 0.8: S = 0.8944, cos(theta0) = 0.9279, theta0 = 21.89 deg
example: tM = 8.0 ns, theta0 = 25.0 deg
  cos(theta0) = 0.90631, S = 0.86385, S2 = 0.74624
  Dw*A0, Dw*A1, Dw*A2 = 0.000072, 0.006513, 0.000079
  Dw*(1-S2)*te = 0.013255
Dw = 1.0 /ns: te = 0.05223 ns, t = 0.05190 ns
  MHz, S2 term, internal term, J, full cone J, rigid J (all J in ns)
      0 2.387962 0.005268 2.393230 2.393229 3.200000
        deviation of J from full cone J: 4.8e-05 percent
    100 0.090914 0.005262 0.096176 0.096174 0.121830
        deviation of J from full cone J: 0.0016 percent
    500 0.003775 0.005131 0.008906 0.008894 0.005058
        deviation of J from full cone J: 0.13 percent
Dw = 0.02 /ns: te = 2.61172 ns, t = 1.96893 ns
  MHz, S2 term, internal term, J, full cone J, rigid J (all J in ns)
      0 2.387962 0.199856 2.587818 2.586298 3.200000
        deviation of J from full cone J: 0.059 percent
    100 0.090914 0.078980 0.169894 0.167923 0.121830
        deviation of J from full cone J: 1.2 percent
    500 0.003775 0.005090 0.008865 0.009136 0.005058
        deviation of J from full cone J: -3 percent
leading error check, Dw = 10.0 /ns, zero frequency:
  actual 1.1711e-08 ns, predicted 1.1729e-08 ns
no test failed
```
